# Why a slowly varying density does not make the adiabatic approximation exact: verification in Python

```python
"""
Result under test: the adiabatic approximation of TDDFT is not made exact by
a constant or slowly varying density. For an interacting eigenstate k of a
static potential v, with the Kohn-Sham (KS) system in the noninteracting
ground determinant of the same density,
    exact v_Hxc - adiabatic v_Hxc = v_GS(d_k) - v,
where v_GS(d) is the potential whose interacting GROUND state has density d.

Model: two electrons (singlet) on two sites, hbar = 1.
  TAU  hopping (energy unit)        U  on-site repulsion
  v    potential difference, site 1 minus site 2
  d    density difference n1 - n2, between -2 and 2
  v_s  KS potential difference;  v_Hxc = v_s - v
Singlet basis: both on site 1, both on site 2, one on each site.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.interpolate import CubicSpline
from scipy.integrate import solve_ivp

TAU, U, V0, V1 = 1.0, 4.0, 2.0, 3.0
D = np.diag([2.0, -2.0, 0.0])


def hamiltonian(v, u=U):
    hop = -np.sqrt(2.0) * TAU
    base = np.array([[u, 0, hop], [0, u, hop], [hop, hop, 0]])
    return base + np.asarray(v, float)[..., None, None] * D / 2


def eigenstates(v, u=U):
    """Energies, densities and vectors of the singlet eigenstates."""
    energy, vec = np.linalg.eigh(hamiltonian(v, u))
    dens = np.einsum('i,...ik->...k', np.diag(D), vec**2)
    return energy, dens, vec


def v_ground(d, u=U):
    """Potential whose interacting ground state has density d."""
    return brentq(lambda v: eigenstates(v, u)[1][0] - d, -200, 200,
                  xtol=1e-12)


def vs_ground(d):
    """KS potential whose doubly occupied lowest orbital has density d."""
    return -2 * TAU * d / np.sqrt(4 - d**2)


def orbital(vs, level):
    h = np.array([[vs / 2, -TAU], [-TAU, -vs / 2]])
    return np.linalg.eigh(h)[1][:, level]


def orbital_density(c):
    return 2 * (abs(c[0])**2 - abs(c[1])**2)


# The singlet matrix against the full two-particle space (spin up, spin down)
h1 = np.array([[V0 / 2, -TAU], [-TAU, -V0 / 2]])
h4 = np.kron(h1, np.eye(2)) + np.kron(np.eye(2), h1)
h4 += U * np.diag([1, 0, 0, 1])
E, dk, vectors = eigenstates(V0)
assert np.allclose(np.linalg.eigvalsh(h4), np.sort(np.append(E, 0.0)))

# Uniqueness of the ground-state inversion, and a fast table of it
v_grid = np.linspace(-30, 30, 6001)
d_grid = eigenstates(v_grid)[1][:, 0]
assert np.all(np.diff(d_grid) < 0)
v_table = CubicSpline(d_grid[::-1], v_grid[::-1])
for d_test in (-1.6, -0.7, 0.3, 1.2):
    assert abs(v_table(d_test) - v_ground(d_test)) < 1e-6

print(f"Hopping {TAU:.1f} tau, U {U:.1f} tau, v {V0:.1f} tau")
print("Stationary states, KS system in its ground determinant:")
errors = []
for k in range(3):
    d = dk[k]
    vg, vs = v_ground(d), vs_ground(d)
    assert abs(orbital_density(orbital(vs, 0)) - d) < 1e-10
    exact, adiabatic = vs - V0, vs - vg
    errors.append(exact - adiabatic)
    print(f"State {k}: energy {E[k]:.4f} tau, d {d:.4f} electrons")
    print(f"  v_GS(d) {vg:.4f} tau, v_s {vs:.4f} tau")
    print(f"  v_Hxc exact {exact:.4f} tau, adiabatic {adiabatic:.4f} tau")
    print(f"  exact minus adiabatic {abs(errors[k]) if k == 0 else errors[k]:.4f} tau")
assert abs(errors[0]) < 1e-8
assert min(abs(errors[1]), abs(errors[2])) > 0.5

# Another KS initial state: both electrons in the upper orbital
vs_upper = -vs_ground(dk[1])
assert abs(orbital_density(orbital(vs_upper, 1)) - dk[1]) < 1e-10
err_upper = (vs_upper - V0) - (vs_ground(dk[1]) - v_ground(dk[1]))
assert abs(err_upper) > 0.1
print("State 1, KS system in its doubly excited determinant:")
print(f"  v_s {vs_upper:.4f} tau, v_Hxc exact {vs_upper - V0:.4f} tau")
print(f"  exact minus adiabatic {err_upper:.4f} tau")

# Exceptions: symmetric dimer, coinciding densities, no interaction
d_sym = eigenstates(0.0)[1]
assert max(abs(v_ground(d)) for d in d_sym) < 1e-8
v_same = brentq(lambda v: np.diff(eigenstates(v)[1][:2])[0], 2, 8,
                xtol=1e-12)
e_same, d_same, _ = eigenstates(v_same)
assert abs(v_ground(d_same[1]) - v_same) < 1e-8
assert e_same[1] - e_same[0] > 0.5
print(f"States 0 and 1 share one density at v {v_same:.4f} tau")
print(f"  shared d {d_same[1]:.4f} electrons,"
      f" energy gap {e_same[1] - e_same[0]:.4f} tau")

d_free = eigenstates(V0, 0.0)[1][2]
hxc_upper = -vs_ground(d_free) - V0
hxc_lower = vs_ground(d_free) - V0
hxc_adia = vs_ground(d_free) - v_ground(d_free, 0.0)
assert abs(hxc_upper) < 1e-8 and abs(hxc_adia) < 1e-8
assert abs(hxc_lower) > 1
print(f"U = 0, highest state: d {d_free:.4f} electrons")
print(f"  v_Hxc, KS state equal to true state: {abs(hxc_upper):.4f} tau")
print(f"  v_Hxc, KS ground determinant: {hxc_lower:.4f} tau")

# Slow ramps of v: exact interacting dynamics and exact KS inversion
H_BASE = hamiltonian(0.0)
RATE = 1j * (H_BASE @ D - D @ H_BASE)
ACC_BASE = 1j * (H_BASE @ RATE - RATE @ H_BASE)
ACC_V = 1j * (D @ RATE - RATE @ D) / 2


def ramp(t, duration):
    x = t / duration
    return V0 + (V1 - V0) * x**3 * (10 - 15 * x + 6 * x**2)


def propagate(duration, dt=0.01):
    """Return t, v, d, KS v_s, and d rate; columns: start state 0 and 1."""
    steps = int(round(duration / dt))
    t = np.arange(steps + 1) * dt
    w, q = np.linalg.eigh(hamiltonian(ramp(t[:-1] + dt / 2, duration)))
    unit = (q * np.exp(-1j * w * dt)[:, None, :]) @ q.transpose(0, 2, 1)
    psi = np.empty((steps + 1, 3, 2), complex)
    psi[0] = vectors[:, :2]
    for n in range(steps):
        psi[n + 1] = unit[n] @ psi[n]

    def mean(op):
        return np.sum(psi.conj() * (op @ psi), axis=1).real

    v = ramp(t, duration)[:, None]
    d, rate = mean(D), mean(RATE)
    acc = mean(ACC_BASE) + v * mean(ACC_V)
    root = np.sqrt(4 - d**2 - rate**2 / (4 * TAU**2))
    vs = -(acc + 4 * TAU**2 * d) / (2 * TAU * root)
    return t, v, d, vs, rate


# The KS orbital driven by the inverted potential must reproduce d(t)
t, v, d, vs, rate = propagate(10.0)
ks_mismatch = 0.0
for start in (0, 1):
    c = orbital(vs_ground(d[0, start]), 0).astype(complex)
    step = t[2] - t[0]
    for n in range(1, len(t) - 1, 2):
        h = np.array([[vs[n, start] / 2, -TAU], [-TAU, -vs[n, start] / 2]])
        w, q = np.linalg.eigh(h)
        c = q @ (np.exp(-1j * w * step) * (q.T @ c))
        gap = abs(orbital_density(c) - d[n + 1, start])
        ks_mismatch = max(ks_mismatch, gap)
assert ks_mismatch < 1e-4
print(f"KS propagation check, largest density mismatch {ks_mismatch:.1e}")

print(f"Ramp of v from {V0:.1f} to {V1:.1f} tau in time T (hbar/tau):")
ground_err, excited_dev = [], []
for duration in (20.0, 40.0, 80.0, 160.0):
    t, v, d, vs, rate = propagate(duration)
    err = (vs - v) - (vs_ground(d) - v_table(d))
    d_follow = eigenstates(v[:, 0])[1][:, 1]
    limit = v_table(d_follow) - v[:, 0]
    ground_err.append(np.max(abs(err[:, 0])))
    excited_dev.append(np.max(abs(err[:, 1] - limit)))
    smallest = np.min(abs(err[:, 1]))
    assert smallest > 0.5
    print(f"T {duration:.0f}: max |dd/dt| from state 1"
          f" {np.max(abs(rate[:, 1])):.5f} tau/hbar")
    print(f"  from state 0, largest error {ground_err[-1]:.2e} tau")
    print(f"  from state 1, smallest error {smallest:.4f} tau,"
          f" off slow limit by {excited_dev[-1]:.1e} tau")
ratio_ground = ground_err[-2] / ground_err[-1]
ratio_excited = excited_dev[-2] / excited_dev[-1]
assert 3.5 < ratio_ground < 4.5
assert 3.5 < ratio_excited < 4.5
print(f"Last doubling of T divides the state 0 error by {ratio_ground:.2f}")
print(f"  and the state 1 distance from its limit by {ratio_excited:.2f}")
print(f"State 1 slow limit at the end: d {d_follow[-1]:.4f} electrons,"
      f" error {limit[-1]:.4f} tau")


# Adiabatic KS dynamics at fixed v, started with the excited-state density
def adiabatic_rhs(time, c):
    dens = orbital_density(c)
    pot = V0 + vs_ground(dens) - float(v_table(dens))
    return -1j * np.array([pot / 2 * c[0] - TAU * c[1],
                           -pot / 2 * c[1] - TAU * c[0]])


def total_energy(d):
    """Interacting ground-state energy functional at density d, fixed v."""
    vg = v_ground(d)
    return eigenstates(vg)[0][0] + (V0 - vg) * d / 2


times = np.linspace(0, 20, 8001)
c0 = orbital(vs_ground(dk[1]), 0).astype(complex)
run = solve_ivp(adiabatic_rhs, (0, 20), c0, method='DOP853',
                t_eval=times, rtol=1e-10, atol=1e-12)
assert run.success
d_run = orbital_density(run.y)
e_start = total_energy(dk[1])
turning = brentq(lambda x: total_energy(x) - e_start, dk[0], 1.99)
assert abs(d_run.max() - turning) < 1e-4
assert abs(d_run.min() - dk[1]) < 1e-4
first_max = times[np.argmax(np.diff(d_run) < 0)]
pot_start = V0 + vs_ground(dk[1]) - v_ground(dk[1])
print("Adiabatic KS run at fixed v from the density of state 1:")
print(f"  initial v_s {pot_start:.4f} tau")
print(f"  d swings from {d_run.min():.4f} to {d_run.max():.4f} electrons")
print(f"  turning point from energy conservation {turning:.4f} electrons")
print(f"  first reached just before time {first_max:.2f} hbar/tau")

print("finished without a failed check")
```

Running it gives:

```
Hopping 1.0 tau, U 4.0 tau, v 2.0 tau
Stationary states, KS system in its ground determinant:
State 0: energy -0.9624 tau, d -0.2941 electrons
  v_GS(d) 2.0000 tau, v_s 0.2974 tau
  v_Hxc exact -1.7026 tau, adiabatic -1.7026 tau
  exact minus adiabatic 0.0000 tau
State 1: energy 2.6222 tau, d -1.5740 electrons
  v_GS(d) 6.1810 tau, v_s 2.5514 tau
  v_Hxc exact 0.5514 tau, adiabatic -3.6296 tau
  exact minus adiabatic 4.1810 tau
State 2: energy 6.3402 tau, d 1.8681 electrons
  v_GS(d) -9.0895 tau, v_s -5.2318 tau
  v_Hxc exact -7.2318 tau, adiabatic 3.8578 tau
  exact minus adiabatic -11.0895 tau
State 1, KS system in its doubly excited determinant:
  v_s -2.5514 tau, v_Hxc exact -4.5514 tau
  exact minus adiabatic -0.9218 tau
States 0 and 1 share one density at v 4.2049 tau
  shared d -0.9697 electrons, energy gap 2.7886 tau
U = 0, highest state: d 1.4142 electrons
  v_Hxc, KS state equal to true state: 0.0000 tau
  v_Hxc, KS ground determinant: -4.0000 tau
KS propagation check, largest density mismatch 2.7e-07
Ramp of v from 2.0 to 3.0 tau in time T (hbar/tau):
T 20: max |dd/dt| from state 1 0.02024 tau/hbar
  from state 0, largest error 4.19e-04 tau
  from state 1, smallest error 2.3505 tau, off slow limit by 2.0e-04 tau
T 40: max |dd/dt| from state 1 0.01006 tau/hbar
  from state 0, largest error 1.00e-04 tau
  from state 1, smallest error 2.3505 tau, off slow limit by 4.7e-05 tau
T 80: max |dd/dt| from state 1 0.00503 tau/hbar
  from state 0, largest error 2.45e-05 tau
  from state 1, smallest error 2.3505 tau, off slow limit by 1.1e-05 tau
T 160: max |dd/dt| from state 1 0.00251 tau/hbar
  from state 0, largest error 6.06e-06 tau
  from state 1, smallest error 2.3505 tau, off slow limit by 2.6e-06 tau
Last doubling of T divides the state 0 error by 4.05
  and the state 1 distance from its limit by 4.14
State 1 slow limit at the end: d -1.3694 electrons, error 2.3505 tau
Adiabatic KS run at fixed v from the density of state 1:
  initial v_s -1.6296 tau
  d swings from -1.5740 to 0.6186 electrons
  turning point from energy conservation 0.6186 electrons
  first reached just before time 0.91 hbar/tau
finished without a failed check
```
